Dear colleague,

A europium ion in a crystal tells us where its own 4f levels lie below the vacuum, and through them where the band edges and the levels of the other lanthanides lie. The derivation below starts from electrostatics and ends with the trap depths of Eu and Dy in a model of SrAl₂O₄.

Conventions and premises

Energies are those of an electron, and zero is an electron at rest in vacuum, far from the crystal, with surface dipoles left out. A bound level is therefore negative. For a lanthanide ion Ln of charge Q+, I_Q(Ln) is the energy that removes one 4f electron from the free ion, both ion states being ground states. The level E_Q(Ln) is minus the energy that removes the same electron from the ion in the crystal. So E₂(Eu) belongs to Eu²⁺, with seven 4f electrons, and E₃(Eu) to Eu³⁺, with six. Where no ion is named, Eu is meant. I write e for the elementary charge and

k = e²/(4πε₀) = 1.44 eV nm.

The model rests on five premises.

P1. The crystal around an ion of charge Q+ acts on it as a uniform spherical shell of charge −Qe and radius R_Q, centred on the nucleus. The electrons of the ion lie inside the shell, and the shell stays fixed while an electron is removed.

P2. For europium, the ratio of the radii R₂/R₃ is a linear function of the energy difference U = E₂ − E₃ in the crystal.

P3. The charge-transfer energy E_CT of Eu³⁺ is the energy that takes an electron from the top of the valence band to the 4f ground state of Eu²⁺. Lattice relaxation and the attraction between this electron and the hole are left out.

P4. For another lanthanide on the same site, the shell radius is R_Q − δ_Q, where δ_Q depends on the lanthanide and on Q but not on the host.

P5. A trap depth is the distance from a level to the band edge, again without relaxation.

Step 1: the shift by the screening charge

Take a point at distance r from the nucleus, inside the shell, so that r < R_Q. With c the cosine of the angle between this point and a point of the shell, the mean inverse distance to the shell is

½ ∫ dc / √(R_Q² + r² − 2R_Q r c), with c from −1 to 1.

An antiderivative of the integrand is −√(R_Q² + r² − 2R_Q r c)/(R_Q r). Between the limits it gives [(R_Q + r) − (R_Q − r)]/(R_Q r) = 2/R_Q, and half of this is 1/R_Q. The result does not contain r. The shell therefore adds the same constant, +Qk/R_Q, to the energy of each electron of the ion, whatever its orbital, and leaves the wavefunctions unchanged.

The nucleus feels the shell as well, so let us count the whole ion. Its net charge is +Qe, and its energy in the potential of the shell is −Q·Qk/R_Q. After one electron has gone to the vacuum, the net charge is +(Q+1)e and the energy is −(Q+1)Qk/R_Q. The self-energy of the fixed shell is the same before and after. The removal energy in the crystal is thus

I_Q − (Q+1)Qk/R_Q + Q²k/R_Q = I_Q − Qk/R_Q.

Its negative is the level:

(1) E_Q = −I_Q + Δ_Q, with Δ_Q = Qk/R_Q.

The negative surroundings repel the electron and raise its level towards the vacuum. I call Δ_Q the chemical shift.

Step 2: what U says about the two shifts

For free europium ions define U₀ = I₃ − I₂. This is the cost of moving an electron from one free Eu³⁺ to another one far away: removal costs I₃, and the capture that forms Eu²⁺ returns I₂. In the crystal, equation (1) for Q = 2 and Q = 3 gives

U = E₂ − E₃ = (−I₂ + Δ₂) − (−I₃ + Δ₃) = U₀ + Δ₂ − Δ₃,

and hence

(2) Δ₃ − Δ₂ = U₀ − U.

The reduction of U from its free-ion value is the difference of the two shifts. This is one equation for two unknowns, so U alone does not yet place the levels.

Step 3: closing the equations

From the definition of the shifts,

Δ₃/Δ₂ = (3k/R₃)/(2k/R₂) = 3R₂/(2R₃).

Write this ratio as 1 + s. By P2 it is linear in U, and so is s. With two constants a and b,

(3) s = a − bU, or R₂/R₃ = (2/3)(1 + a − bU).

Now Δ₃ − Δ₂ = sΔ₂, and equation (2) becomes sΔ₂ = U₀ − U. For s different from zero we may divide:

(4) Δ₂ = (U₀ − U)/(a − bU).

Equation (1) then gives both europium levels:

(5) E₂ = −I₂ + (U₀ − U)/(a − bU), E₃ = E₂ − U.

For the constants I use these assumed parameters of the model: I₂ = 24.92 eV, U₀ = 18.05 eV, a = 0.777 and b = 0.0353 per eV. With energies in eV, equation (5) reads

E(Eu²⁺) = −24.92 + (18.05 − U)/(0.777 − 0.0353 U),
E(Eu³⁺) = E(Eu²⁺) − U.

The constants a and b can be found from two reference hosts, A and B, in which Δ₂ and U are known and the two values of U differ. Equation (2) gives s_A = (U₀ − U_A)/Δ₂,A, and likewise s_B. Then

b = (s_A − s_B)/(U_B − U_A), a = s_A + bU_A.

Two hosts fix the line, and a third one tests whether the relation is linear.

Step 4: limits and sensitivity

With the constants above, a − bU₀ = 0.140, which is positive. Because b is positive too, a − bU is positive for all U between 0 and U₀. The division in step 3 is therefore allowed over this range, and Δ₂ is positive below U₀. At U = U₀ the shift vanishes and equation (5) returns the free ions, E₂ = −I₂ and E₃ = −I₃.

To see how an error in U moves the levels, differentiate equation (4) by the quotient rule:

dΔ₂/dU = [−(a − bU) + b(U₀ − U)]/(a − bU)².

The terms with bU in the numerator cancel, which leaves

(6) dE₂/dU = dΔ₂/dU = −(a − bU₀)/(a − bU)².

The derivative is negative: a host with a larger U has a deeper Eu²⁺ level. Since E₃ = E₂ − U, its derivative is smaller by one, so the Eu³⁺ level falls faster.

The relation can also be read backwards. Multiply equation (4) by a − bU and collect the terms with U:

U(1 − bΔ₂) = U₀ − aΔ₂,

(7) U = (U₀ − aΔ₂)/(1 − bΔ₂).

If you have an independent measurement of the Eu²⁺ level, Δ₂ = E₂ + I₂ follows, and equation (7) returns the U that the model needs. The denominator is not zero, because 1 − bΔ₂ = (a − bU₀)/(a − bU).

Step 5: the band edges

Split the charge transfer of P3 into two parts. Lifting an electron from the top of the valence band, at E_V, to the vacuum costs −E_V. Letting it fall into the 4f shell of Eu³⁺, which thereby becomes Eu²⁺, returns −E₂. The balance is E_CT = E₂ − E_V, or

(8) E_V = E₂ − E_CT.

The level in this equation is that of Eu²⁺, although the absorbing ion is Eu³⁺, because the electron ends in the 4f shell of Eu²⁺.

Let E_g be the energy that creates an electron at the bottom of the conduction band and a hole at the top of the valence band, far from each other. Then

(9) E_C = E_V + E_g = E₂ − E_CT + E_g.

Step 6: the other lanthanides

For a lanthanide Ln of charge Q+, equation (1) and P4 give

E_Q(Ln) = −I_Q(Ln) + Qk/(R_Q − δ_Q).

Subtract the europium level of the same charge. With G_Q = I_Q(Eu) − I_Q(Ln), the offset is

O_Q = E_Q(Ln) − E_Q(Eu) = G_Q + Qk/(R_Q − δ_Q) − Qk/R_Q.

Insert R_Q = Qk/Δ_Q. The first fraction becomes QkΔ_Q/(Qk − δ_QΔ_Q), and after subtraction of Δ_Q we have

(10) O_Q = G_Q + δ_QΔ_Q²/(Qk − δ_QΔ_Q).

The first term belongs to the free ions and is the same in all hosts. The second term comes from the difference in shell radius and does depend on the host, through Δ_Q. How strongly? Differentiation at fixed δ_Q gives

(11) dO_Q/dΔ_Q = 1/(1 − x)² − 1, with x = δ_Q/R_Q.

For small x the right-hand side tends to 2x. When a change of host moves the europium level by some small amount, the offset changes by about 2x times that amount. With |x| much smaller than one, the offsets are thus nearly independent of the host, and the lanthanide levels move up or down together. One europium level places the whole series of the same charge, once G_Q and δ_Q are known for each member.

Step 7: the trap depths

A trivalent ion Ln³⁺ that captures an electron becomes Ln²⁺, and the electron sits at E₂(Ln) = E₂(Eu) + O₂. Its distance from the conduction band follows from equation (9):

(12) D_e(Ln³⁺) = E_C − E₂(Ln) = E_g − E_CT − O₂.

A divalent ion Ln²⁺ that captures a hole becomes Ln³⁺. The depth of this hole trap is the distance of the same level from the valence band:

(13) D_h(Ln²⁺) = E₂(Ln) − E_V = E_CT + O₂.

The two depths add up to E_g. For europium itself O₂ = 0, so that D_e(Eu³⁺) = E_g − E_CT and D_h(Eu²⁺) = E_CT.

Notice what has dropped out. The vacuum-referred level E₂(Eu) cancels in equations (12) and (13), and U enters the depths through the second term of the offset. By equations (6) and (11), at fixed E_g and E_CT,

(14) dD_e/dU = [1/(1 − x)² − 1](a − bU₀)/(a − bU)², with x = δ₂/R₂.

For small x, an error in U thus does far less to a trap depth than to the position of the level below the vacuum. An error in E_CT or E_g, on the other hand, passes into D_e in full.

This matters for the reading of your spectra. Suppose that the measured transfer energy is E_meas = E₂ − E_V + C, where C collects the relaxation and the attraction that P3 leaves out. The difference of the levels is then E_meas − C. If you insert E_meas for E_CT in equation (12), the depth comes out too small by C. An attraction between electron and hole makes a negative contribution to C, and by itself it would make the electron trap look deeper than it is.

Numerical illustration: Eu and Dy in a model of SrAl₂O₄

Place both ions on Sr sites. The host enters through three assumed parameters: U = 6.8 eV, E_CT = 4.0 eV and E_g = 7.2 eV. Dysprosium enters through two more assumed parameters, the free-ion offset G₂ = 2.1 eV and the contraction δ₂ = 0.002 nm. The results below belong to this model system.

The closing relation (3) gives

s = 0.777 − 0.0353 × 6.8 = 0.537.

From equation (4) the shift of the Eu²⁺ level is

Δ₂ = (18.05 − 6.8)/0.537 eV = 20.95 eV.

The europium levels are therefore

E₂(Eu) = −24.92 eV + 20.95 eV = -3.97 eV,
E₃(Eu) = E₂(Eu) − U = -10.77 eV.

The corresponding shell radii are R₂ = 2k/Δ₂ = 0.1375 nm and R₃ = 3k/Δ₃ = 0.1342 nm, with Δ₃ = (1 + s)Δ₂ = 32.20 eV.

Equations (8) and (9) place the band edges:

E_V = -7.97 eV, E_C = -0.77 eV.

The Eu²⁺ level lies in the gap. The Eu³⁺ level lies 2.80 eV below the top of the valence band, so in this model it offers no bound state in the gap for a hole.

For dysprosium, the contraction term in equation (10) is 0.31 eV. Together with G₂ it gives

O₂ = 2.41 eV, E₂(Dy) = -1.56 eV.

The trap depths follow from equations (12) and (13):

Electron on Eu³⁺: D_e = 3.20 eV
Electron on Dy³⁺: D_e = 0.79 eV
Hole on Eu²⁺: D_h = 4.00 eV
Hole on Dy²⁺: D_h = 6.41 eV

Dysprosium is the shallower electron trap of the two. Moving an electron from Eu²⁺ to a distant Dy³⁺ stores the energy O₂ = 2.41 eV, relaxation left out. To bring it back through the conduction band, one must first supply the 0.79 eV that separates the Dy²⁺ level from the band edge.

Now let U be larger by an assumed 0.2 eV, with E_CT and E_g unchanged. The Eu²⁺ level then drops by 98 meV, while the Dy electron trap deepens by 2.9 meV. The cancellation found in step 7 is at work here.

The contraction δ₂ deserves more care. Differentiating E₂(Dy) with respect to δ₂ gives the slope 2k/(R₂ − δ₂)² = 157 eV/nm. To first order, an increase of δ₂ by one tenth of its value makes the Dy trap shallower by 31 meV, which is more than the change caused by the larger U. For the Dy trap depth in this model, then, 0.79 eV is the result, and E_g, E_CT and the Dy offset are the quantities to pin down first.

Yours,
your colleague from theory